# The anneal-time window for type-B grain-boundary diffusion: a numerical check

```python
# Result under test: type-B grain-boundary diffusion holds for
#     25 delta^2/D <= t <= d^2/(100 D),
# from the margins delta/(2 l) <= 0.1 and d/l >= 10, with l = sqrt(D t).
# delta: boundary width, d: boundary spacing (grain size), D: bulk diffusivity,
# D_b: boundary diffusivity, t: anneal time, no segregation, fixed surface
# concentration 1. L_B = sqrt(delta D_b/2) (t/D)^(1/4) is the type-B depth,
# beta = delta D_b/(2 D l). Uptake is the tracer content per boundary and per
# unit boundary length, in m^2 because concentration is relative to the surface.
# Lattice diffusion along z and direct entry through the surface are left out,
# except where axial=True.
import numpy as np
import mpmath as mp
from scipy import sparse
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.constants import k as k_B, e as q_e

delta, d, D, D_b = 0.5e-9, 10e-6, 1e-19, 1e-13


def length(t):
    return np.sqrt(D * t)


def depth_B(t, Db=D_b):
    return np.sqrt(delta * Db / 2) * (t / D) ** 0.25


def uptake_B(t):
    return np.sqrt(2 * delta * D_b) * D**0.25 * t**0.75 / gamma(1.75)


def invert(transform):
    return float(mp.invertlaplace(transform, 1, method='talbot').real)


def kernel(t):
    alpha = mp.mpf(delta / (2 * length(t)))
    half_grain = mp.mpf(d / (2 * length(t)))

    def K(s):
        r = mp.sqrt(s)
        return alpha * s + r * mp.tanh(half_grain * r)
    return K


def uptake_ratio(t):
    """Uptake of the Laplace solution without lattice diffusion along z,
    divided by the type-B law."""
    K = kernel(t)
    return invert(lambda s: mp.sqrt(K(s)) / s**2) * gamma(1.75)


def uptake_exponent(t):
    """d ln(uptake) / d ln(t) of the same Laplace solution."""
    K = kernel(t)
    flux = invert(lambda s: mp.sqrt(K(s)) / s)
    return flux / invert(lambda s: mp.sqrt(K(s)) / s**2)


def profile(t, depth):
    """Boundary concentration at depth, given in units of L_B."""
    K = kernel(t)
    return invert(lambda s: mp.exp(-depth * mp.sqrt(K(s))) / s)


def profile_B(depth):
    return invert(lambda s: mp.exp(-depth * s**0.25) / s)


def graded(first, total, growth):
    n = int(np.ceil(np.log(1 + total * (growth - 1) / first)
                    / np.log(growth)))
    w = growth ** np.arange(n)
    return w * total / w.sum()


def stiffness(conductance):
    g = np.asarray(conductance)
    diagonal = np.r_[g, 0] + np.r_[0, g]
    return sparse.diags([-g, diagonal, -g], [-1, 0, 1]).tolil()


def simulate(t, Db=D_b, axial=False):
    """Finite volumes in x (across) and z (depth); half a period in x.
    axial=True adds lattice diffusion along z and entry through the surface."""
    l, L = length(t), depth_B(t, Db)
    grain = graded(0.02 * l, min(d / 2, 10 * l), 1.1)
    wx = np.r_[delta / 2, grain]
    wz = graded(0.01 * L, 12 * L, 1.05)
    gx = D / np.r_[grain[0] / 2, (grain[1:] + grain[:-1]) / 2]
    Sx = stiffness(gx)
    Sz = stiffness(2 / (wz[1:] + wz[:-1]))
    Sz[0, 0] += 2 / wz[0]
    Dz = np.r_[Db, np.full(len(grain), D if axial else 0.0)]
    A = (sparse.kron(Sx, sparse.diags(wz))
         + sparse.kron(sparse.diags(wx * Dz), Sz)).tocsc()
    surface = np.zeros(len(wz))
    surface[0] = 2 / wz[0]
    source = np.kron(wx * Dz, surface)
    volume = np.kron(wx, wz)
    c = np.zeros(len(volume))
    edges = np.r_[0, t * 2.0 ** np.arange(-9, 1)]
    steps = 50
    for span in np.diff(edges):
        dt = span / steps
        lu = splu((A + sparse.diags(volume / dt)).tocsc())
        for _ in range(steps):
            c = lu.solve(volume * c / dt + source)
    z = np.cumsum(wz) - wz / 2
    cb = c[:len(wz)]
    values = np.exp(np.interp([L, 3 * L], z, np.log(np.maximum(cb, 1e-30))))
    return values, 2 * np.dot(volume, c)


def moving_uptake(V):
    """Tracer left in the crystal by a boundary held at concentration 1 and
    moving at speed V sqrt(D/t); content in units of l times concentration."""
    h, steps = 0.02, 500
    x = np.arange(-800, 401) * h
    n, centre = len(x), 800
    M = sparse.diags([1 / h**2 - V / (2 * h), -2 / h**2,
                      1 / h**2 + V / (2 * h)], [-1, 0, 1], shape=(n, n))
    B = (sparse.identity(n) - M / steps).tolil()
    B[centre, :] = 0
    B[centre, centre] = 1
    lu = splu(B.tocsc())
    c = np.zeros(n)
    for _ in range(steps):
        c[centre] = 1
        c = lu.solve(c)
    return h * c.sum()


# The window
t_min = 25 * delta**2 / D
t_max = d**2 / (100 * D)
t_mid = np.sqrt(t_min * t_max)
t_over = d**2 / D
alpha_min = delta / (2 * length(t_min))
assert abs(alpha_min - 0.1) < 1e-12
assert abs(d / length(t_max) - 10) < 1e-9

# Laplace solution against direct solution of the diffusion equations
sim = {}
for t in (t_min, t_max, t_over):
    sim[t] = simulate(t)
    assert abs(sim[t][1] / uptake_B(t) / uptake_ratio(t) - 1) < 0.02
    for value, depth in zip(sim[t][0], (1, 3)):
        assert abs(value / profile(t, depth) - 1) < 0.03

# Type-B prefactor and first-order storage correction
assert abs(sim[t_max][1] / uptake_B(t_max) - 1) < 0.02
storage = alpha_min / 2 * gamma(1.75) / gamma(1.25)
assert abs(sim[t_min][1] / uptake_B(t_min) - 1 - storage) < 0.015
assert abs(uptake_ratio(t_min) - 1 - storage) < 0.002

# Without lattice diffusion along z, uptake follows the type-B law to about
# 5 percent through the window and departs from it well outside
for t in np.geomspace(t_min, t_max, 7):
    assert abs(uptake_ratio(t) - 1) < 0.051
assert uptake_ratio(t_min / 25) > 1.15
assert uptake_ratio(t_over) < 0.85
t_C = (delta / 200) ** 2 / D
t_A = (100 * d) ** 2 / D
exponents = [uptake_exponent(t) for t in (t_C, t_min, t_mid, t_max, t_A)]
assert abs(exponents[0] - 0.5) < 0.01
assert abs(exponents[2] - 0.75) < 0.01
assert abs(exponents[3] - 0.75) < 0.01
assert abs(exponents[4] - 0.5) < 0.01

# Times at which the uptake departs from the type-B law by 5 percent when
# lattice diffusion along z is left out; including it brings the loss earlier
t5_low = np.exp(brentq(lambda u: uptake_ratio(np.exp(u)) - 1.05,
                       np.log(t_min / 50), np.log(t_min * 50), xtol=1e-6))
t5_high = np.exp(brentq(lambda u: uptake_ratio(np.exp(u)) - 0.95,
                        np.log(t_max), np.log(10 * t_over), xtol=1e-6))
assert t5_high > t_max
d_small = d * length(t_max) / length(t5_high)

# Effect of lattice diffusion along z on c_b at L_B: small at large beta, larger
# at beta = 10. The uptake through the boundary mouth is more sensitive: its loss
# scales as 1/sqrt(beta) and is not computed here.
beta_min = delta * D_b / (2 * D * length(t_min))
beta_max = delta * D_b / (2 * D * length(t_max))
t_beta = (delta * D_b / (20 * D)) ** 2 / D
axial_high = simulate(t_max, axial=True)[0][0] / sim[t_max][0][0] - 1
Db_weak = 10 * 2 * D * length(t_max) / delta
axial_low = (simulate(t_max, Db_weak, True)[0][0]
             / simulate(t_max, Db_weak)[0][0] - 1)
assert abs(axial_high) < 0.03
assert abs(axial_low) > 5 * abs(axial_high)
assert beta_max > 10 and t_beta > t_max

# Boundary motion: static leakage at small V, swept volume at large V
moved = {V: moving_uptake(V) for V in (0.1, 1.0, 10.0)}
static = 4 / np.sqrt(np.pi)
assert abs(moved[0.1] / static - 1) < 0.02
assert abs(moved[10.0] / 10 - 1) < 0.05
assert moved[1.0] > 1.02 * static

# Neglected effects for rough bcc-iron values. T is illustrative: bulk diffusion
# in bcc iron reaches the D used here only near 900 K.
T, Q, surface_energy, lattice = 800.0, 3.0, 0.8, 0.29e-9
rate_10K = np.exp(Q * q_e / k_B * (1 / T - 1 / (T + 10)))
disloc_density, pipe_radius = 1e12, 0.5e-9
pipe_gain = disloc_density * np.pi * pipe_radius**2 * D_b / D
pressure = 4 * surface_energy / d
v_free = D_b / delta * (lattice**3 / 2) * pressure / (k_B * T)
v_low, v_high = np.sqrt(D / t_min), np.sqrt(D / t_max)

print(f"boundary width = {delta*1e9:.2f} nm")
print(f"grain size = {d*1e6:.1f} um")
print(f"bulk diffusivity = {D:.1e} m2/s")
print(f"boundary diffusivity = {D_b:.1e} m2/s")
print(f"lower time limit = {t_min:.1f} s = {t_min/60:.2f} min")
print(f"upper time limit = {t_max:.2e} s = {t_max/86400:.0f} days")
print(f"ratio of upper to lower limit = {t_max/t_min:.2e}")
print(f"smallest grain size with a window = {50*delta*1e9:.1f} nm")
print(f"time where l = delta: {delta**2/D:.2f} s")
print(f"time where l = d: {t_over:.2e} s")
print(f"l at lower limit = {length(t_min)*1e9:.2f} nm")
print(f"l at upper limit = {length(t_max)*1e9:.0f} nm")
print(f"L_B at lower limit = {depth_B(t_min)*1e6:.2f} um")
print(f"L_B at upper limit = {depth_B(t_max)*1e6:.1f} um")
print(f"beta at lower limit = {beta_min:.2e}")
print(f"beta at upper limit = {beta_max:.0f}")
print(f"time where beta = 10: {t_beta:.2e} s")
names = ("far type C", "lower limit", "mid-window", "upper limit",
         "far type A")
for name, value in zip(names, exponents):
    print(f"uptake exponent, {name} = {value:.3f}")
print(f"mid-window time (geometric mean) = {t_mid:.2e} s")
print(f"first-order storage excess, lower limit = {100*storage:.2f} %")
for name, t in (("lower limit", t_min), ("upper limit", t_max),
                ("l = d", t_over)):
    print(f"uptake / type-B law, {name}: Laplace {uptake_ratio(t):.4f}, "
          f"grid {sim[t][1]/uptake_B(t):.4f}")
for z in (1, 3):
    change = 100 * (profile(t_min, z) / profile_B(z) - 1)
    print(f"storage change of c_b at {z} L_B, lower limit = {change:.1f} %")
print(f"time of 5 % uptake excess = {t5_low:.1f} s")
print(f"time of 5 % uptake loss, no axial diffusion = {t5_high:.2e} s "
      f"= {t5_high/(365.25*86400):.1f} years")
print(f"parallel-boundary spacing with 5 % loss at upper limit, no axial diffusion = {d_small*1e6:.2f} um")
print(f"axial change of c_b at L_B, upper limit = {100*axial_high:.2f} %")
print(f"same change with beta set to 10 = {100*axial_low:.1f} %")
print(f"static-boundary leakage content = {static:.3f} l")
for V, value in moved.items():
    print(f"leakage content with v t = {V:.1f} l: {value:.3f} l")
print(f"illustrative temperature (not matched to D) = {T:.0f} K")
print(f"rough bulk activation energy = {Q:.0f} eV")
print(f"factor on D for +10 K = {rate_10K:.2f}")
print(f"assumed dislocation density = {disloc_density:.0e} m-2")
print(f"assumed pipe radius = {pipe_radius*1e9:.1f} nm")
print(f"dislocation addition to D, D_pipe = D_b: {pipe_gain:.2f} D")
print(f"rough boundary energy = {surface_energy:.1f} J/m2")
print(f"rough lattice parameter = {lattice*1e9:.2f} nm")
print(f"capillary pressure 4 gamma/d = {pressure/1e6:.2f} MPa")
print(f"ideal unpinned boundary speed = {v_free*1e9:.1f} nm/s")
print(f"speed with v t = l, lower limit = {v_low*1e9:.1e} nm/s")
print(f"speed with v t = l, upper limit = {v_high*1e9:.1e} nm/s")
print(f"ideal speed / that speed, upper limit = {v_free/v_high:.1e}")
print("all good")
```

It prints:

```
boundary width = 0.50 nm
grain size = 10.0 um
bulk diffusivity = 1.0e-19 m2/s
boundary diffusivity = 1.0e-13 m2/s
lower time limit = 62.5 s = 1.04 min
upper time limit = 1.00e+07 s = 116 days
ratio of upper to lower limit = 1.60e+05
smallest grain size with a window = 25.0 nm
time where l = delta: 2.50 s
time where l = d: 1.00e+09 s
l at lower limit = 2.50 nm
l at upper limit = 1000 nm
L_B at lower limit = 0.79 um
L_B at upper limit = 15.8 um
beta at lower limit = 1.00e+05
beta at upper limit = 250
time where beta = 10: 6.25e+09 s
uptake exponent, far type C = 0.502
uptake exponent, lower limit = 0.727
uptake exponent, mid-window = 0.749
uptake exponent, upper limit = 0.750
uptake exponent, far type A = 0.500
mid-window time (geometric mean) = 2.50e+04 s
first-order storage excess, lower limit = 5.07 %
uptake / type-B law, lower limit: Laplace 1.0498, grid 1.0485
uptake / type-B law, upper limit: Laplace 1.0001, grid 0.9989
uptake / type-B law, l = d: Laplace 0.7173, grid 0.7165
storage change of c_b at 1 L_B, lower limit = -2.6 %
storage change of c_b at 3 L_B, lower limit = -14.1 %
time of 5 % uptake excess = 61.9 s
time of 5 % uptake loss, no axial diffusion = 2.07e+08 s = 6.6 years
parallel-boundary spacing with 5 % loss at upper limit, no axial diffusion = 2.20 um
axial change of c_b at L_B, upper limit = 0.30 %
same change with beta set to 10 = 7.4 %
static-boundary leakage content = 2.257 l
leakage content with v t = 0.1 l: 2.258 l
leakage content with v t = 1.0 l: 2.440 l
leakage content with v t = 10.0 l: 10.200 l
illustrative temperature (not matched to D) = 800 K
rough bulk activation energy = 3 eV
factor on D for +10 K = 1.71
assumed dislocation density = 1e+12 m-2
assumed pipe radius = 0.5 nm
dislocation addition to D, D_pipe = D_b: 0.79 D
rough boundary energy = 0.8 J/m2
rough lattice parameter = 0.29 nm
capillary pressure 4 gamma/d = 0.32 MPa
ideal unpinned boundary speed = 70.7 nm/s
speed with v t = l, lower limit = 4.0e-02 nm/s
speed with v t = l, upper limit = 1.0e-04 nm/s
ideal speed / that speed, upper limit = 7.1e+05
all good
```
